# Weibull Slope from the Area Dependence of Gate-Stack Breakdown

## Problem

Two sets of capacitors share the same gate stack and are held at the same stress voltage and temperature. They differ in area:

- small capacitors: $A_S=10\ \mu\mathrm{m}^2$, characteristic life $\eta_S=10\,000$ s;
- large capacitors: $A_L=10\,000\ \mu\mathrm{m}^2$, characteristic life $\eta_L=100$ s.

The characteristic life is the time by which a fraction $1-1/e$, or 63.2 %, of a set has broken down. Assume that the lives in both sets follow Weibull distributions with a common slope $\beta$,

$$S(t)=\exp\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],$$

where $S(t)$ is the fraction surviving at time $t$. Assume also that breakdown spots arise independently, with equal probability per unit area, and that the first spot ends the life of its capacitor. What is $\beta$, if the spread of lives within either set may not be used?

## First estimate by scaling

Regard a large capacitor as a mosaic of $N=A_L/A_S=1000$ parts, each the size of a small capacitor. It fails when its weakest part fails. That happens, roughly, when the failure probability of one part has reached $1/N=10^{-3}$, because about one failure is then expected among the 1000 parts.

The small capacitors therefore supply two rough points on one curve. Their failure probability is about $10^{-3}$ at 100 s and of order one at 10 000 s. It climbs three decades while time advances two. If the early failure probability grows as $t^\beta$, then

$$\beta\approx\frac{3\ \text{decades of probability}}{2\ \text{decades of time}}=\frac32 .$$

This estimate has two weak points. It replaces "of order one" by one, although the failed fraction at $\eta_S$ is 0.632. It also extends the early power law to a time at which most small capacitors have failed.

## Exact solution

A large capacitor survives to time $t$ only if all its $N$ parts survive. The parts are independent and statistically identical, so their survival probabilities multiply:

$$S_L(t)=[S_S(t)]^N .$$

Define the cumulative hazard $H(t)=-\ln S(t)$. Taking the logarithm and changing the sign gives

$$H_L(t)=N H_S(t).$$

The cumulative hazard is proportional to area at every time. The failed fraction $1-S$ has this property only approximately, while it is small.

At the characteristic life, $S=1/e$ and hence $H=1$. For the small capacitors this means $H_S(\eta_S)=1$. For the large ones, $1=H_L(\eta_L)=N H_S(\eta_L)$, so that

$$H_S(\eta_L)=\frac1N .$$

The Weibull law gives $H_S(t)=(t/\eta_S)^\beta$. Setting $t=\eta_L$,

$$\left(\frac{\eta_L}{\eta_S}\right)^\beta=\frac1N .$$

Inverting both sides gives $(\eta_S/\eta_L)^\beta=N$. The logarithm of this is $\beta\ln(\eta_S/\eta_L)=\ln N$, and therefore

$$\boxed{\beta=\frac{\ln(A_L/A_S)}{\ln(\eta_S/\eta_L)}}$$

With the given numbers,

$$\beta=\frac{\ln1000}{\ln100}=\frac{6.9078}{4.6052}=1.50 .$$

Substitution confirms the orientation of the quotient: $N^{1/\beta}=1000^{2/3}=100$. The inverted quotient, $2/3$, would require a life ratio of $1000^{3/2}=31\,623$.

The slope also describes how the stack ages. The hazard rate is $dH/dt\propto t^{\beta-1}$, here $t^{1/2}$, so the risk of breakdown rises with time under stress. Two special cases help to read the result. For $\beta=1$ the hazard rate is constant and life is inversely proportional to area. For $\beta\to\infty$ all parts fail at nearly the same time, and $N^{1/\beta}\to1$: area ceases to matter.

## Comparison of the two

The estimate and the exact solution agree because the number "one" assigned to the small capacitors at $\eta_S$ is the correct value of $H_S$, although it is not the failed fraction. The power law likewise holds for $H_S$ at all times under the Weibull assumption, whereas it holds for the failed fraction only at early times. Reading the estimate's "probability" as cumulative hazard removes both weak points.

A simulation tests the area law without inserting it. Each of 10 000 large capacitors was built from 1000 random part lives, of which the smallest was kept. Part lives drawn with slope 1.5 gave 1.501 from the ratio of the 63.2 % lives; those drawn with slope 2.5 gave 2.504. The run-to-run scatter of these values is about 0.003 and 0.006.

The 63.2 % point is convenient but not essential. Solving $1-F=\exp[-(t_F/\eta)^\beta]$ for the time $t_F$ at which a fraction $F$ has failed gives

$$t_F=\eta[-\ln(1-F)]^{1/\beta}.$$

The bracket is the same for both areas and cancels from their ratio. In the same simulation, the medians gave slopes of 1.501 and 2.503.

## What the two lives cannot show

Weakest-link scaling does not itself imply a Weibull law. Without that law, define the local slope of the Weibull plot, $m(t)=d\ln H_S/d\ln t$. Integrating it between the two characteristic lives gives

$$\int_{\ln\eta_L}^{\ln\eta_S}m\,d\ln t=\ln H_S(\eta_S)-\ln H_S(\eta_L)=0-\ln\frac1N=\ln N .$$

Division by the length of the interval, $\ln(\eta_S/\eta_L)$, shows that the boxed quotient is then the average of $m$ over that interval.

A lognormal law for the small capacitors illustrates the difference. With a standard deviation of 1.3435 in $\ln t$ and a suitable median, it reproduces both 10 000 s and 100 s. Its average slope is 1.50, but its local slope falls from 2.51 at 100 s to 0.76 at 10 000 s. Using 1.5 as a constant slope, inside or outside the measured interval, would then be unjustified.

A third area can separate the two laws. At $316.2\ \mu\mathrm{m}^2$, which is $\sqrt{1000}$ times $A_S$, the Weibull law predicts

$$\eta=\frac{10\,000\ \mathrm{s}}{(\sqrt{1000})^{2/3}}=\frac{10\,000\ \mathrm{s}}{10}=1000\ \mathrm{s},$$

whereas this lognormal law predicts 519 s.

## Sampling error

Measured lives come from finite samples. Write $\rho=\ln(\eta_S/\eta_L)$, so that $\beta=\ln N/\rho$. For a small error $\delta\rho$,

$$\delta\beta=-\frac{\ln N}{\rho^2}\,\delta\rho=-\beta\,\frac{\delta\rho}{\rho}.$$

Too large a life ratio therefore gives too small a slope.

Suppose that $\rho$ is estimated from the geometric means of $n$ lives of each size. A Weibull life can be written $t=\eta X^{1/\beta}$, where $X=(t/\eta)^\beta$ has survival function $e^{-X}$. Then $\ln t=\ln\eta+(\ln X)/\beta$. The mean of $\ln X$ is common to both sets, so the difference of the mean logarithms estimates $\rho$.

The variance of $\ln X$ follows from $\langle X^s\rangle=\int_0^\infty x^s e^{-x}dx=\Gamma(1+s)$. The second derivative of $\ln\langle e^{s\ln X}\rangle$ at $s=0$ is the variance of $\ln X$, and for $\ln\Gamma(1+s)$ it equals $\sum_{k\ge1}1/k^2=\pi^2/6$. Each mean logarithm thus has variance $\pi^2/(6\beta^2n)$. The two samples are independent, so their variances add, and the standard error of $\rho$ is $\sqrt{2/n}\,\pi/(\sqrt6\,\beta)$. Multiplying by $\beta/\rho=\beta^2/\ln N$ gives, to first order,

$$\sigma_\beta=\beta\sqrt{\frac2n}\,\frac{\pi}{\sqrt6\,\ln N}.$$

For $n=30$ this is 0.072, and simulated samples give the same value. Fitting a slope to the spread of each sample by maximum likelihood, and averaging the two slopes, gives a simulated scatter of about 0.17; at this sample size such fits also read high, about 1.57 on average. Fitting one common slope to both samples lowers the scatter only to about 0.16. For these sample sizes and this area ratio, area scaling is the more precise method, provided that its assumptions hold.

## A real gate stack

The areas and lives above are round chosen values. To judge the neglected effects, take rough typical parameters for a thin HfO$_2$/SiO$_2$ stack: 1.0 nm of SiO$_2$ and 2.0 nm of HfO$_2$, with relative permittivities 3.9 and 20, and 2.0 V across the stack. Without charge at the interface, the product of permittivity and field is equal in the two layers. The SiO$_2$ field is therefore

$$E=\frac{2.0\ \mathrm{V}}{[1.0+2.0(3.9/20)]\ \mathrm{nm}}=14.4\ \mathrm{MV/cm},$$

and the HfO$_2$ field is 2.8 MV/cm. The former is an accelerated-stress field, well above normal use. A slope of order one is plausible for films this thin. Real devices and measurements depart from the ideal assumptions in stress, area, timing and uniformity. The following estimates keep the true slope at 1.5, switch on one effect at a time, and give the slope that area scaling would return.

- **Series resistance.** The leakage is assumed to be 1 A/cm$^2$. It depends strongly on polarity: this value is within about a decade of a rough tunnelling estimate for electrons injected from the gate. For electrons injected from the silicon, the 1.44 V across the SiO$_2$ is close to the HfO$_2$ conduction-band offset, the HfO$_2$ adds little barrier, and the leakage can be orders of magnitude larger; the small corrections listed here then do not apply to the large capacitor. The assumed leakage gives 0.1 mA in the large capacitor, and 50 ohm then removes 5 mV from its stress. If life varies as $V^{-40}$, the large capacitor lives about 10 % longer, the life ratio shrinks, and the slope reads 1.533.
- **Detection delay.** Recording each breakdown 5 s late changes the life ratio to $10\,005/105$, and the slope reads 1.516.
- **Width loss.** If the capacitors are square and every side is $0.1\ \mu$m shorter than drawn, the small capacitor loses the larger fraction of its area. The true area ratio exceeds 1000, and the slope reads 1.487.
- **Self-heating.** The leakage dissipates $P=0.1\ \mathrm{mA}\times2.0\ \mathrm{V}=0.2$ mW in the large capacitor. Treat the capacitor as a disc of equal area, with radius $a=56\ \mu$m, at uniform temperature on thick silicon of thermal conductivity $\kappa=100$ W/(m K). It then warms by $P/(4\kappa a)$, about 0.009 K. At 398 K, with an activation energy of 0.6 eV, the slope reads 1.4999.

The effect of thickness variation depends on the distance over which it occurs; two cases show this. Let both layers vary in proportion, and let life vary as the 40th power of their total thickness at fixed voltage. A relative thickness spread of 1 % then multiplies lives by $e^g$, where $g$ is normally distributed about zero with standard deviation $\sigma_g=40\times0.01=0.40$.

In the first case, thickness is uniform within each capacitor and varies from one capacitor to another, with the same distribution for both sizes. Every life is $\eta X^{1/\beta}e^g$. The random factors have the same distribution in both sets, so the ratio of characteristic lives is unchanged and area scaling still returns 1.50. The spread, however, is broadened: the variance of $\ln t$ becomes $\pi^2/(6\beta^2)+\sigma_g^2$. A slope inferred from this variance as if the lives were purely Weibull would be

$$\frac{\beta}{\sqrt{1+6\beta^2\sigma_g^2/\pi^2}}=1.36 .$$

In the second case, $g$ is uniform within each small capacitor but varies independently among the 1000 parts of a large one. A part's cumulative hazard is multiplied by $e^{-\beta g}$, whose mean is $e^{\beta^2\sigma_g^2/2}$. Because a large capacitor fails while the hazard of a typical part is still small, its total hazard is close to $N(t/\eta_S)^\beta$ times this mean. Its characteristic life consequently falls by a factor of about $e^{-\beta\sigma_g^2/2}=e^{-0.12}$: it samples the thin parts. Full averaging, including the slight change in the small capacitors' characteristic life, gives a slope of 1.460.

This last shift, $-0.040$, is the largest in magnitude of the estimated shifts in the area-scaling slope, and it is smaller than the sampling error of 0.072 for 30 capacitors of each size. That ranking belongs to these parameters and is easily upset: at 50 ohm the voltage-drop shift exceeds 0.040 above about 1.2 A/cm$^2$ and 0.072 above about 2.1 A/cm$^2$, and at 10 A/cm$^2$ the slope would read 1.92. A higher series resistance acts in the same way, and thickness variation much finer than a small capacitor would average out in both sizes. Defects clustered over regions larger than a small capacitor, or breakdown concentrated at the capacitor edge, would break $S_L=S_S^N$, and their effect on the slope is not estimated here. Nor is that of a soft first breakdown, whose small current step can go unnoticed against the 0.1 mA leakage of the large capacitor; the recorded life is then not that of the first spot. The values used are collected in the numerical output.

## Numbers as computed

```
Small area: 10 um2
Large area: 10000 um2
Small-area characteristic life: 10000 s
Large-area characteristic life: 100 s
ln(area ratio): 6.9078 (no unit)
ln(life ratio): 4.6052 (no unit)
Inferred Weibull slope: 1.5000 (no unit)
Inverted (wrong) quotient: 0.6667 (no unit)
Life ratio it would need: 31623 (no unit)
Simulated slope 1.5: from 63.2 % 1.501, median 1.501
Simulated slope 2.5: from 63.2 % 2.504, median 2.503
Lognormal sigma of ln(life): 1.3435 (no unit)
Lognormal average slope: 1.5000 (no unit)
Lognormal local slope at 100 s: 2.508 (no unit)
Lognormal local slope at 10000 s: 0.763 (no unit)
Intermediate area: 316.2 um2
Its life, Weibull: 1000.0 s
Its life, lognormal: 519.1 s
Capacitors of each size: 30 (count)
Slope error, scaling formula: 0.0719 (no unit)
Slope error, scaling simulated: 0.0719 (no unit)
Slope error, two spread fits: 0.1707 (no unit)
SiO2, HfO2 thickness: 1.0, 2.0 nm
SiO2, HfO2 permittivity: 3.9, 20.0 (relative)
Stack voltage: 2.0 V
SiO2 field: 14.39 MV/cm
HfO2 field: 2.81 MV/cm
Voltage exponent of life: 40 (no unit)
Leakage density: 1.0 A/cm2
Series resistance: 50 ohm
Series drop, large capacitor: 5.00 mV
Stress temperature: 398 K
Activation energy: 0.6 eV
Silicon conductivity: 100 W/(m K)
Self-heating, large capacitor: 0.0089 K
Width loss per side length: 0.1 um
Detection delay: 5 s
Relative thickness spread: 1.0 %
Resulting sigma of ln(life): 0.40 (no unit)
Slope returned with series drop: 1.5333 (no unit)
Slope returned with self-heating: 1.4999 (no unit)
Slope returned with width loss: 1.4866 (no unit)
Slope returned with detection delay: 1.5159 (no unit)
Slope returned with patchy thickness: 1.4596 (no unit)
Scaling slope, uniform thickness: 1.5000 (no unit)
Spread slope, uniform thickness: 1.362 (no unit)
Spread slope by formula: 1.359 (no unit)
```
